# Midpoint quadrature error for impact ionization in a linear field: a program that tests the result

```python
"""Midpoint quadrature of alpha(E) = a exp(-b/E) in a linearly varying field.

Result under test, for one cell of width h with centre field E and slope s:
    (I - M)/M = u (u - 2) delta^2 / 24 + higher orders,
    u = b/E, delta = s h/E, I = true cell integral, M = h alpha(E),
and the spacing for relative tolerance eta:
    h = (E^2/s) sqrt(24 eta / (b |b - 2E|)), E neither close to b/2 nor far above b.
Internal units: V/cm for fields, cm for lengths, 1/cm for alpha.
The GaN parameters are rough typical values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import exp1

mp.mp.dps = 35
eta = 0.01


def c2(u):
    return u * (u - 2) / 24


def c4(u):
    return u * (u**3 - 12 * u**2 + 36 * u - 24) / 1920


# Series coefficients against high-precision quadrature of the definition
def relative_error_mp(u, delta):
    u, delta = mp.mpf(u), mp.mpf(delta)
    f = lambda t: mp.exp(u - u / (1 + delta * t))
    return mp.quad(f, [-0.5, 0, 0.5]) - 1


for u in (1, 2, 3, 7, 14):
    d = mp.mpf("1e-4")
    assert abs(relative_error_mp(u, d) / d**2 - c2(mp.mpf(u))) < 1e-6
    d = mp.mpf("1e-2")
    quartic = (relative_error_mp(u, d) - c2(mp.mpf(u)) * d**2) / d**4
    assert abs(quartic / c4(mp.mpf(u)) - 1) < 2e-3


# Exact one-percent cell size in units of E/s, error relative to true integral
def signed_accuracy(u, delta):
    ratio = quad(lambda t: np.exp(u - u / (1 + delta * t)), -0.5, 0.5,
                 epsabs=1e-12, epsrel=1e-12)[0]
    return (ratio - 1) / ratio


def exact_delta(u):
    return brentq(lambda d: abs(signed_accuracy(u, d)) - eta, 1e-4, 1.8)


def leading_delta(u):
    return np.sqrt(eta / abs(c2(u)))


for u in (1.0, 3.0, 7.0, 14.0):
    assert abs(leading_delta(u) / exact_delta(u) - 1) < 0.01
assert signed_accuracy(1.0, 0.2) < 0 < signed_accuracy(3.0, 0.2)
delta_inflection = (120 * eta) ** 0.25
assert abs(delta_inflection / exact_delta(2.0) - 1) < 0.01
# Near the inflection the leading rule must visibly fail
assert leading_delta(2.2) / exact_delta(2.2) > 1.05

# GaN example
a, b = 5e6, 14e6
donors = 2e16
eps_r = 10.0
E_peak, E_cell, E_cut = 2.1e6, 2.0e6, 1.0e6
q = const.e
s = q * donors / (eps_r * const.epsilon_0 / 100)
width = E_peak / s
voltage = E_peak * width / 2


def alpha(E):
    return a * np.exp(-b / E)


def primitive(E):
    return E * np.exp(-b / E) - b * exp1(b / E)


def cell_integral(E, h):
    return a / s * (primitive(E + s * h / 2) - primitive(E - s * h / 2))


def spacing(E):
    return E**2 / s * np.sqrt(24 * eta / (b * abs(b - 2 * E)))


h_cell, h_cut = spacing(E_cell), spacing(E_cut)
I = cell_integral(E_cell, h_cell)
M = h_cell * alpha(E_cell)
I_quad = quad(lambda x: alpha(E_cell - s * x), -h_cell / 2, h_cell / 2)[0]
assert abs(I / I_quad - 1) < 1e-10
leading_absolute = (h_cell**3 * s**2 * alpha(E_cell) * b
                    * (b - 2 * E_cell) / (24 * E_cell**4))
assert abs(leading_absolute / (I - M) - 1) < 0.01
assert E_cell + s * h_cell / 2 < E_peak
h_exact = brentq(lambda h: 1 - h * alpha(E_cell) / cell_integral(E_cell, h)
                 - eta, h_cell / 10, 3 * h_cell)
assert abs(h_cell / h_exact - 1) < 0.01

# Uniform mesh from the cutoff field to the junction
length = (E_peak - E_cut) / s
n_cells = int(np.ceil(length / h_cut))
h_mesh = length / n_cells
centres = E_cut + s * h_mesh * (np.arange(n_cells) + 0.5)
true_cells = cell_integral(centres, h_mesh)
mid_cells = h_mesh * alpha(centres)
local = np.abs(true_cells - mid_cells) / true_cells
assert local.max() <= eta
mesh_true = quad(lambda E: alpha(E) / s, E_cut, E_peak, epsrel=1e-11)[0]
global_error = (mesh_true - mid_cells.sum()) / mesh_true
end_slope = lambda E: s * alpha(E) * b / E**2
global_predicted = (h_mesh**2 / 24 * (end_slope(E_peak) - end_slope(E_cut))
                    / mesh_true)
assert abs(global_predicted / global_error - 1) < 0.01
assert abs(global_error) <= local.max()
total = a * primitive(E_peak) / s
omitted = a * primitive(E_cut) / s / total

# Both carriers: hole-initiated multiplication, rough electron coefficient
a_n, b_n = 3e7, 23e6
E_low = 0.2e6


def alpha_n(E):
    return a_n * np.exp(-b_n / E)


def ionization_condition(E_top):
    E = np.linspace(E_low, E_top, 8001)
    path = cumulative_trapezoid(alpha(E) - alpha_n(E), E, initial=0) / s
    return trapezoid(alpha(E) * np.exp(-path), E) / s


multiplication = 1 / (1 - ionization_condition(E_peak))


def hole_flux(x, P):
    E = E_peak - s * x
    return -(alpha(E) - alpha_n(E)) * P - alpha_n(E)


x_end = (E_peak - E_low) / s
flux = solve_ivp(hole_flux, (0, x_end), [1.0], rtol=1e-9, atol=1e-12,
                 max_step=x_end / 200)
assert abs(multiplication * flux.y[0, -1] - 1) < 1e-5
E_break = brentq(lambda E: ionization_condition(E) - 1, E_peak, 4e6)
V_break = E_break**2 / (2 * s)

# Nonlocal heating and temperature
threshold = 5.0
lag = threshold / E_cell
lag_change = alpha(E_cell - s * lag) / alpha(E_cell) - 1
b_slope, warming = 3e-4, 100.0
hot_change = np.exp(-b * b_slope * warming / E_cell) - 1

# One-band triangular-barrier tunnelling exponent at the peak field, SI units
gap, mass_ratio = 3.4, 0.2
mass = mass_ratio * const.m_e
field_SI = E_peak * 100
wkb = (4 * np.sqrt(2 * mass) * (gap * q)**1.5
       / (3 * q * const.hbar * field_SI))
barrier = gap / field_SI
wkb_quad = 2 * barrier * quad(
    lambda t: np.sqrt(2 * mass * gap * q * (1 - t)) / const.hbar, 0, 1)[0]
assert abs(wkb / wkb_quad - 1) < 1e-7


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("hole prefactor a", a, "1/cm")
show("hole field parameter b", b / 1e6, "MV/cm")
show("donor density", donors, "cm^-3")
show("relative permittivity", eps_r)
show("peak field", E_peak / 1e6, "MV/cm")
show("field slope s", s / 1e10, "MV/cm per um")
show("depletion width", width * 1e4, "um")
show("junction voltage", voltage, "V")
show("cell centre field", E_cell / 1e6, "MV/cm")
show("u at cell centre", b / E_cell)
show("alpha at cell centre", alpha(E_cell), "1/cm")
show("leading coefficient u(u-2)/24", c2(b / E_cell), fmt=".5f")
show("delta for one percent, leading", s * h_cell / E_cell, fmt=".5f")
show("one-percent spacing, leading", h_cell * 1e7, "nm", ".2f")
show("one-percent spacing, exact", h_exact * 1e7, "nm", ".2f")
show("true cell integral at leading spacing", I, fmt=".6f")
show("midpoint cell value at leading spacing", M, fmt=".6f")
show("true minus midpoint", I - M, fmt=".5e")
show("leading formula for this difference", leading_absolute, fmt=".5e")
show("error relative to true integral", 100 * (I - M) / I, "%", ".4f")
show("quartic term of r", 100 * c4(b / E_cell)
     * (s * h_cell / E_cell)**4, "%", ".5f")
for u in (1.0, 2.2, 3.0, 7.0, 14.0):
    show(f"leading/exact spacing at u={u:g}",
         leading_delta(u) / exact_delta(u), fmt=".4f")
show("delta at u=2, quartic estimate", delta_inflection, fmt=".4f")
show("delta at u=2, exact", exact_delta(2.0), fmt=".4f")
show("cutoff field", E_cut / 1e6, "MV/cm")
show("one-percent spacing at cutoff", h_cut * 1e7, "nm", ".2f")
show("mesh length", length * 1e4, "um")
show("number of uniform cells", n_cells, fmt="d")
show("uniform spacing", h_mesh * 1e7, "nm", ".2f")
show("largest local error on mesh", 100 * local.max(), "%", ".4f")
show("global error on mesh", 100 * global_error, "%", ".5f")
show("global error from end slopes", 100 * global_predicted, "%", ".5f")
show("total hole ionization integral", total, fmt=".5f")
show("fraction omitted below cutoff", 100 * omitted, "%", ".5f")
show("electron prefactor", a_n, "1/cm")
show("electron field parameter", b_n / 1e6, "MV/cm")
show("electron/hole alpha ratio at peak", alpha_n(E_peak) / alpha(E_peak))
show("multiplication, both carriers", multiplication)
show("multiplication, holes only", np.exp(total))
show("breakdown peak field", E_break / 1e6, "MV/cm")
show("breakdown voltage", V_break, "V")
show("rough ionization threshold", threshold, "eV")
show("minimum (loss-free) carrier lag at cell centre", lag * 1e7, "nm")
show("alpha change from this lag at cell centre", 100 * lag_change, "%", ".2f")
show("rough fractional slope of b", b_slope, "1/K")
show("temperature rise", warming, "K")
show("alpha change from temperature at cell centre", 100 * hot_change, "%", ".2f")
show("rough band gap", gap, "eV")
show("rough tunnelling mass", mass_ratio, "electron masses")
show("one-band tunnelling exponent at peak field", wkb)
print("all tests passed")
```

Printed output:

```
hole prefactor a: 5e+06 1/cm
hole field parameter b: 14 MV/cm
donor density: 2e+16 cm^-3
relative permittivity: 10
peak field: 2.1 MV/cm
field slope s: 0.3619 MV/cm per um
depletion width: 5.803 um
junction voltage: 609.3 V
cell centre field: 2 MV/cm
u at cell centre: 7
alpha at cell centre: 4559 1/cm
leading coefficient u(u-2)/24: 1.45833
delta for one percent, leading: 0.08281
one-percent spacing, leading: 457.63 nm
one-percent spacing, exact: 460.00 nm
true cell integral at leading spacing: 0.210736
midpoint cell value at leading spacing: 0.208650
true minus midpoint: 2.08589e-03
leading formula for this difference: 2.08650e-03
error relative to true integral: 0.9898 %
quartic term of r: -0.00029 %
leading/exact spacing at u=1: 1.0032
leading/exact spacing at u=2.2: 1.0976
leading/exact spacing at u=3: 0.9964
leading/exact spacing at u=7: 0.9948
leading/exact spacing at u=14: 0.9956
delta at u=2, quartic estimate: 1.0466
delta at u=2, exact: 1.0487
cutoff field: 1 MV/cm
one-percent spacing at cutoff: 104.44 nm
mesh length: 3.039 um
number of uniform cells: 30
uniform spacing: 101.32 nm
largest local error on mesh: 0.8659 %
global error on mesh: 0.07152 %
global error from end slopes: 0.07153 %
total hole ionization integral: 0.43594
fraction omitted below cutoff: 0.01659 %
electron prefactor: 3e+07 1/cm
electron field parameter: 23 MV/cm
electron/hole alpha ratio at peak: 0.08258
multiplication, both carriers: 1.554
multiplication, holes only: 1.546
breakdown peak field: 2.647 MV/cm
breakdown voltage: 967.7 V
rough ionization threshold: 5 eV
minimum (loss-free) carrier lag at cell centre: 25 nm
alpha change from this lag at cell centre: -3.13 %
rough fractional slope of b: 0.0003 1/K
temperature rise: 100 K
alpha change from temperature at cell centre: -18.94 %
rough band gap: 3.4 eV
rough tunnelling mass: 0.2 electron masses
one-band tunnelling exponent at peak field: 91.2
all tests passed
```
